# The PBE Exchange Gradient Coefficient and the Conditions Its Form Meets: a program that tests the result

```python
"""
Result under test: mu = pi^2 beta / 3 makes the second-order gradient terms of
PBE exchange and correlation cancel for density waves in a uniform gas.
Also tested: which exact exchange conditions are met by
    F(s) = 1 + kappa - kappa / (1 + mu s^2 / kappa).
Symbols (Hartree atomic units): n density, kF Fermi wavenumber, ks screening
wavenumber, s = |grad n|/(2 kF n), t = |grad n|/(2 ks n), zeta polarization,
beta correlation gradient coefficient, kappa ceiling parameter,
A_X local exchange constant: e_x = -A_X n^(4/3) F(s) per volume.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import gammainc
from pyscf.dft import libxc

BETA = 0.066725
KAPPA = 0.804
LIEB_OXFORD = 1.679
MU_GRADIENT_EXPANSION = 10 / 81
A_X = 0.75 * (3 / np.pi) ** (1 / 3)
MU = np.pi**2 * BETA / 3
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def fermi_k(n):
    return (3 * np.pi**2 * n) ** (1 / 3)


def enhancement(s):
    return 1 + KAPPA - KAPPA / (1 + MU * s**2 / KAPPA)


def exchange_density(n, grad):
    s = np.abs(grad) / (2 * fermi_k(n) * n)
    return -A_X * n ** (4 / 3) * enhancement(s)


def library_density(code, up, down, grad_up, grad_down):
    zero = np.zeros_like(up)
    rho = (np.array([up, grad_up, zero, zero]),
           np.array([down, grad_down, zero, zero]))
    return libxc.eval_xc(code, rho, spin=1)[0] * (up + down)


def make_wave(rs, amplitude, zeta=0.0, spin_wave=False):
    """One period of a wave with wavenumber 2 kF in a uniform gas."""
    n0 = 3 / (4 * np.pi * rs**3)
    q = 2 * fermi_k(n0)
    phase = 2 * np.pi * np.arange(128) / 128
    sign = -1 if spin_wave else 1
    base_up, base_down = n0 * (1 + zeta) / 2, n0 * (1 - zeta) / 2
    up = base_up * (1 + amplitude * np.cos(phase))
    down = base_down * (1 + sign * amplitude * np.cos(phase))
    grad_up = -base_up * amplitude * q * np.sin(phase)
    grad_down = -sign * base_down * amplitude * q * np.sin(phase)
    return n0, up, down, grad_up, grad_down


def gradient_energy(code, wave):
    """Energy per electron due to gradients alone."""
    n0, up, down, gu, gd = wave
    with_gradient = library_density(code, up, down, gu, gd)
    without = library_density(code, up, down, 0 * gu, 0 * gd)
    return np.mean(with_gradient - without) / n0


# Screening wavenumber from the density of states, then t^2/s^2
rs = 2.0
n_gas = 3 / (4 * np.pi * rs**3)
kf = fermi_k(n_gas)
fermi_energy = kf**2 / 2
step = 1e-4 * fermi_energy


def gas_density(energy):
    return (2 * energy) ** 1.5 / (3 * np.pi**2)


dn_de = (gas_density(fermi_energy + step)
         - gas_density(fermi_energy - step)) / (2 * step)
ks = np.sqrt(4 * np.pi * dn_de)
ratio_t2_s2 = (kf / ks) ** 2
assert abs(ratio_t2_s2 / (np.pi * kf / 4) - 1) < 1e-6

print(f"beta (input) = {BETA:.6f}")
print(f"mu = pi^2 beta/3 = {MU:.6f}")
print(f"kappa (input) = {KAPPA:.3f}")
print(f"gas: r_s = {rs:.1f} bohr, n = {n_gas:.6f} bohr^-3")
print(f"gas: kF = {kf:.5f}, ks = {ks:.5f} bohr^-1")
print(f"gas: t^2/s^2 = {ratio_t2_s2:.5f}")
print(f"gas: exchange per electron = {-3*kf/(4*np.pi):.6f} hartree")

# mu demanded by the correlation functional alone, at several densities
for radius in (0.5, 2.0, 10.0):
    wave = make_wave(radius, 0.01)
    n0, up, down, gu, gd = wave
    n, grad = up + down, gu + gd
    s_squared = (grad / (2 * fermi_k(n) * n)) ** 2
    weight = np.mean(A_X * n ** (4 / 3) * s_squared) / n0
    mu_required = gradient_energy(",PBE", wave) / weight
    assert abs(mu_required / MU - 1) < 1e-3
    print(f"mu required by correlation, r_s={radius:4.1f}: {mu_required:.5f}")

# Density waves: separate terms are second order, their sum is fourth order
results = []
for amplitude in (0.025, 0.05):
    wave = make_wave(rs, amplitude)
    ex, ec = gradient_energy("PBE,", wave), gradient_energy(",PBE", wave)
    results.append((ex, ec, ex + ec))
    print(f"density wave a={amplitude:.3f}, gradient energy per electron:")
    print(f"  x {ex:.5e}, c {ec:.5e}, sum {ex+ec:.3e} hartree")
growth = np.array(results[1]) / np.array(results[0])
assert abs(growth[0] - 4) < 0.05 and abs(growth[1] - 4) < 0.05
assert abs(growth[2] - 16) < 0.5
print(f"growth on doubling a: x {growth[0]:.3f}, c {growth[1]:.3f}, "
      f"sum {growth[2]:.3f}")

# In a polarized gas the second-order energies still cancel for a wave that
# keeps zeta uniform. This holds for the energy only: the gradient potentials
# of the two spins do not vanish. For a pure spin wave the energies do not cancel.
polarized = make_wave(rs, 0.025, zeta=0.6)
px, pc = gradient_energy("PBE,", polarized), gradient_energy(",PBE", polarized)
phi = (1.6 ** (2 / 3) + 0.4 ** (2 / 3)) / 2
assert abs(px + pc) < 0.01 * abs(px)
assert abs(px / results[0][0] / phi - 1) < 2e-3
assert abs(pc / results[0][1] / phi - 1) < 2e-3
spin = make_wave(rs, 0.025, spin_wave=True)
sx, sc = gradient_energy("PBE,", spin), gradient_energy(",PBE", spin)
assert sx < 0 and abs(sc) < 1e-6 * abs(sx)
print(f"zeta=0.6, a=0.025: phi = {phi:.5f}")
print(f"  x {px:.5e}, c {pc:.5e}, sum {px+pc:.3e} hartree")
print(f"spin wave a=0.025: x {sx:.5e} hartree, |c/x| = {abs(sc/sx):.1e}")

# Spin scaling and the form of F against the library
_, up, down, gu, gd = make_wave(rs, 0.5, zeta=0.6)
scaled = (exchange_density(2 * up, 2 * gu)
          + exchange_density(2 * down, 2 * gd)) / 2
assert np.allclose(scaled, library_density("PBE,", up, down, gu, gd),
                   rtol=1e-5, atol=0)

# Shape of F, and another form obeying the same two constraints
s_grid = np.linspace(0, 50, 5001)
f_grid = enhancement(s_grid)
assert abs(f_grid[0] - 1) < 1e-14 and np.all(np.diff(f_grid) > 0)
assert f_grid[-1] < 1 + KAPPA


def exponential_form(s):
    return 1 + KAPPA * (1 - np.exp(-MU * s**2 / KAPPA))


for form in (enhancement, exponential_form):
    assert abs((form(0.01) - 1) / 0.01**2 - MU) < 1e-4
    assert abs(form(1e4) - 1 - KAPPA) < 1e-6
for s in (0.5, 1.0, 2.0, 3.0):
    print(f"s={s:.1f}: F = {enhancement(s):.5f}, "
          f"exponential form = {exponential_form(s):.5f}")

# Local Lieb-Oxford condition over all polarizations
zetas = np.linspace(0, 1, 1001)
spin_factor = ((1 + zetas) ** (4 / 3) + (1 - zetas) ** (4 / 3)) / 2
bound_ratio = A_X * (1 + KAPPA) * spin_factor / LIEB_OXFORD
kappa_max = LIEB_OXFORD / (A_X * spin_factor.max()) - 1
assert np.argmax(bound_ratio) == len(zetas) - 1 and bound_ratio.max() <= 1
s_cross = np.sqrt(KAPPA / MU)
print(f"Lieb-Oxford constant (input) = {LIEB_OXFORD:.3f}")
print(f"A_X = {A_X:.6f}, largest allowed kappa = {kappa_max:.5f}")
print(f"1 + mu s^2 passes 1 + kappa at s = {s_cross:.4f}")
print(f"exact gradient coefficient 10/81 (input) = {MU_GRADIENT_EXPANSION:.5f}")
print(f"mu / (10/81) = {MU/MU_GRADIENT_EXPANSION:.4f}")
assert MU > 1.5 * MU_GRADIENT_EXPANSION

# Hydrogen atom: exact density, one spin-up electron
nodes, weights = np.polynomial.legendre.leggauss(400)
r, wr = 20 * (nodes + 1), 20 * weights


def hydrogen_exchange(scale):
    n = scale**3 * np.exp(-2 * scale * r) / np.pi
    grad = -2 * scale * n
    energy = exchange_density(2 * n, 2 * grad) / 2
    volume = 4 * np.pi * r**2 * wr
    return np.sum(volume * energy), np.sum(volume * n ** (4 / 3))


e_pbe, n43 = hydrogen_exchange(1.0)
e_scaled, _ = hydrogen_exchange(3.0)
assert abs(e_scaled / e_pbe - 3) < 1e-7
assert e_pbe < 0 and e_pbe > -LIEB_OXFORD * n43
# Hartree energy: each shell interacts with the charge enclosed by it
hartree = np.sum(wr * 4 * r**2 * np.exp(-2 * r) * gammainc(3, 2 * r) / r)
assert abs(hartree - 5 / 16) < 1e-9
error = e_pbe + hartree
assert abs(error) > 1e-3
print(f"H atom: PBE exchange = {e_pbe:.6f} hartree")
print(f"H atom: exact exchange = {-hartree:.6f} hartree")
print(f"H atom: PBE error = {error:.6f} hartree = {error*HARTREE_EV:.4f} eV")
print(f"H atom: E_x[n_3]/E_x[n] = {e_scaled/e_pbe:.6f}")
print(f"H atom: Lieb-Oxford lower limit = {-LIEB_OXFORD*n43:.6f} hartree")

for radius in (5.0, 10.0):
    n = np.exp(-2 * radius) / np.pi
    tail_pbe = exchange_density(2 * n, -4 * n) / (2 * n)
    potential = 1 / radius - np.exp(-2 * radius) * (1 + 1 / radius)
    tail_exact = -potential / 2
    print(f"H tail r={radius:4.1f} bohr: PBE {tail_pbe:.6f}, "
          f"exact {tail_exact:.6f} hartree")
assert abs(tail_pbe) < 0.1 * abs(tail_exact)

# Two-electron Gaussian, squeezed along x by the factor lam
x, wx = 3.5 * (nodes + 1), 3.5 * weights
X, R = np.meshgrid(x, x, indexing="ij")
W = 2 * wx[:, None] * wx[None, :] * 2 * np.pi * R
shape = 2 * np.exp(-X**2 - R**2) / np.pi**1.5


def squeezed_exchange(lam):
    n = lam * shape
    grad = 2 * n * np.sqrt((lam * X) ** 2 + R**2)
    pbe = np.sum(W * exchange_density(n, grad)) / lam
    # u = tan(theta) maps the Gaussian transform of 1/r to a finite range
    integral = quad(lambda a: 1 / ((np.cos(a)**2 + 2 * np.sin(a)**2)
                    * np.sqrt(1 + 2 * np.tan(a)**2 / lam**2)),
                    0, np.pi / 2, limit=300)[0]
    return pbe, -2 / np.sqrt(np.pi) * integral


squeezed = {}
for lam in (1.0, 100.0, 1e4, 1e5):
    squeezed[lam] = squeezed_exchange(lam)
    print(f"squeezed lam={lam:8.0f}: PBE {squeezed[lam][0]:.4f}, "
          f"exact {squeezed[lam][1]:.4f} hartree")
exponent = np.log10(squeezed[1e5][0] / squeezed[1e4][0])
exact_limit = -np.sqrt(np.pi / 2)
assert abs(exponent - 1 / 3) < 0.01
assert abs(squeezed[1e5][1] - exact_limit) < 1e-3
print(f"squeezed: PBE growth exponent = {exponent:.4f}")
print(f"squeezed: exact limiting energy = {exact_limit:.5f} hartree")

print("PASS")
```

Output:

```
beta (input) = 0.066725
mu = pi^2 beta/3 = 0.219516
kappa (input) = 0.804
gas: r_s = 2.0 bohr, n = 0.029842 bohr^-3
gas: kF = 0.95958, ks = 1.10534 bohr^-1
gas: t^2/s^2 = 0.75365
gas: exchange per electron = -0.229083 hartree
mu required by correlation, r_s= 0.5: 0.21946
mu required by correlation, r_s= 2.0: 0.21950
mu required by correlation, r_s=10.0: 0.21951
density wave a=0.025, gradient energy per electron:
  x -1.57165e-05, c 1.57126e-05, sum -3.947e-09 hartree
density wave a=0.050, gradient energy per electron:
  x -6.28877e-05, c 6.28245e-05, sum -6.321e-08 hartree
growth on doubling a: x 4.001, c 3.998, sum 16.014
zeta=0.6, a=0.025: phi = 0.95543
  x -1.50160e-05, c 1.50118e-05, sum -4.225e-09 hartree
spin wave a=0.025: x -1.57165e-05 hartree, |c/x| = 0.0e+00
s=0.5: F = 1.05137, exponential form = 1.05305
s=1.0: F = 1.17244, exponential form = 1.19210
s=2.0: F = 1.41970, exponential form = 1.53425
s=3.0: F = 1.57145, exponential form = 1.73512
Lieb-Oxford constant (input) = 1.679
A_X = 0.738559, largest allowed kappa = 0.80436
1 + mu s^2 passes 1 + kappa at s = 1.9138
exact gradient coefficient 10/81 (input) = 0.12346
mu / (10/81) = 1.7781
H atom: PBE exchange = -0.305941 hartree
H atom: exact exchange = -0.312500 hartree
H atom: PBE error = 0.006559 hartree = 0.1785 eV
H atom: E_x[n_3]/E_x[n] = 3.000000
H atom: Lieb-Oxford lower limit = -0.483635 hartree
H tail r= 5.0 bohr: PBE -0.040306, exact -0.099973 hartree
H tail r=10.0 bohr: PBE -0.001459, exact -0.050000 hartree
squeezed lam=       1: PBE -0.7639, exact -0.7979 hartree
squeezed lam=     100: PBE -5.0679, exact -1.2454 hartree
squeezed lam=   10000: PBE -26.3328, exact -1.2532 hartree
squeezed lam=  100000: PBE -57.0244, exact -1.2533 hartree
squeezed: PBE growth exponent = 0.3356
squeezed: exact limiting energy = -1.25331 hartree
PASS
```
